# Relaxing a Lattice Coulomb Glass and Reading Its Soft Gap: verification in Python

```python
# Result under test: a half-filled lattice Coulomb glass, relaxed until every
# single-electron transfer costs energy, has a soft gap in its site energies.
# With minimum-image distances on the torus, each finite sample has a hard gap
# of at least sqrt(2) U / L; scatter of the
# Fermi level between samples rounds the gap in a histogram about a common zero.
#
# Symbols: L lattice side, distances in lattice spacings, energies in meV,
# phi random trap energy (uniform, full width W), n occupation (0 or 1),
# V pair interaction, U its value at one spacing, eps site energy,
# mu midpoint between highest filled and lowest empty level of one sample.
import numpy as np
from scipy import constants as sc

kappa = 30.0            # relative permittivity, rough value
spacing_nm = 2.0        # trap spacing
W = 100.0               # disorder width, meV
U = 1e3 * sc.e / (4 * np.pi * sc.epsilon_0 * kappa * spacing_nm * 1e-9)
rng = np.random.default_rng(20)


def torus_distance(L):
    x, y = np.divmod(np.arange(L * L), L)
    dx = np.abs(x[:, None] - x[None, :])
    dy = np.abs(y[:, None] - y[None, :])
    return np.hypot(np.minimum(dx, L - dx), np.minimum(dy, L - dy))


def interaction(r, electrode=None):
    safe = np.where(r > 0, r, 1.0)
    v = U / safe
    if electrode is not None:
        v = v - U / np.sqrt(safe**2 + 4 * electrode**2)
    return np.where(r > 0, v, 0.0)


def total_energy(phi, V, n):
    q = n - 0.5
    return phi @ n + 0.5 * q @ V @ q


def random_filling(N):
    n = np.zeros(N)
    n[rng.permutation(N)[:N // 2]] = 1.0
    return n


def transfer_costs(phi, V, n):
    eps = phi + V @ (n - 0.5)
    filled, empty = np.flatnonzero(n == 1), np.flatnonzero(n == 0)
    cost = eps[empty][None, :] - eps[filled][:, None] - V[np.ix_(filled, empty)]
    return eps, filled, empty, cost


def relax(phi, V):
    N = len(phi)
    n = random_filling(N)
    eps = phi + V @ (n - 0.5)
    to_empty = np.where(n == 0, eps, np.inf)
    from_filled = np.where(n == 1, -eps, np.inf)
    moves = 0
    while True:
        moved = False
        for i in rng.permutation(N):
            if n[i] == 1:
                trial = to_empty - V[i]
                j = trial.argmin()
                cost, source, target = trial[j] - eps[i], i, j
            else:
                trial = from_filled - V[i]
                j = trial.argmin()
                cost, source, target = trial[j] + eps[i], j, i
            if cost < -1e-9:      # margin keeps rounding errors from cycling
                n[source], n[target] = 0.0, 1.0
                eps += V[target] - V[source]
                to_empty = np.where(n == 0, eps, np.inf)
                from_filled = np.where(n == 1, -eps, np.inf)
                moves += 1
                moved = True
        if not moved:
            return n, moves


# Transfer cost against differences of the full energy, before and after relaxing
V6 = interaction(torus_distance(6))
phi6 = rng.uniform(-W / 2, W / 2, 36)
largest_error = 0.0
for relaxed in (False, True):
    n6 = relax(phi6, V6)[0] if relaxed else random_filling(36)
    _, filled, empty, cost = transfer_costs(phi6, V6, n6)
    start_energy = total_energy(phi6, V6, n6)
    direct = np.empty_like(cost)
    for a, i in enumerate(filled):
        for b, j in enumerate(empty):
            m = n6.copy()
            m[i], m[j] = 0.0, 1.0
            direct[a, b] = total_energy(phi6, V6, m) - start_energy
    largest_error = max(largest_error, np.abs(direct - cost).max())
    if relaxed:
        assert direct.min() > 0
    else:
        assert direct.min() < 0
assert largest_error < 1e-8


def ensemble(L, samples, electrode=None, pair_window=None):
    r = torus_distance(L)
    V = interaction(r, electrode)
    levels, mus, gaps, moves, costs = [], [], [], [], []
    closest = np.inf
    for _ in range(samples):
        phi = rng.uniform(-W / 2, W / 2, L * L)
        n, count = relax(phi, V)
        eps, filled, empty, cost = transfer_costs(phi, V, n)
        top, bottom = eps[filled].max(), eps[empty].min()
        mu = 0.5 * (top + bottom)
        levels.append(eps)
        mus.append(mu)
        gaps.append(bottom - top)
        moves.append(count)
        costs.append(cost.min())
        if pair_window is not None:
            f = filled[eps[filled] > mu - pair_window]
            e = empty[eps[empty] < mu + pair_window]
            if len(f) and len(e):
                closest = min(closest, r[np.ix_(f, e)].min())
    assert min(costs) > 0
    return dict(eps=np.array(levels), mu=np.array(mus), gap=np.array(gaps),
                moves=np.mean(moves), cost=min(costs), closest=closest,
                vmin=V[r > 0].min())


def density(energies, low, high):
    """Fraction of sites per eV, averaged over both signs of energy, low <= |energy| < high."""
    size = np.abs(energies)
    return 1e3 * np.mean((size >= low) & (size < high)) / (2 * (high - low))


sizes = (8, 16, 32)
samples = {8: 960, 16: 240, 32: 60}
window = 3.0
data = {L: ensemble(L, samples[L], pair_window=window) for L in sizes}
aligned = {L: data[L]["eps"] - data[L]["mu"][:, None] for L in sizes}

# Hard gap in every sample, and its filling when a common zero is used
hard_window_density = {}
for L in sizes:
    bound = np.sqrt(2) * U / L
    assert abs(data[L]["vmin"] - bound) < 1e-9
    assert data[L]["gap"].min() > bound
    inside = 0.5 * bound
    assert np.count_nonzero(np.abs(aligned[L]) < inside) == 0
    hard_window_density[L] = density(data[L]["eps"], 0, inside)
    assert hard_window_density[L] > 0

# Exclusion distance between filled and empty sites near the Fermi level
exclusion = U / (2 * window)
assert np.isfinite(data[32]["closest"])
assert data[32]["closest"] >= exclusion

# Size scaling of gap and Fermi-level scatter
logL = np.log(sizes)
mean_gap = [data[L]["gap"].mean() for L in sizes]
scatter = [data[L]["mu"].std(ddof=1) for L in sizes]
gap_power = -np.polyfit(logL, np.log(mean_gap), 1)[0]
scatter_power = -np.polyfit(logL, np.log(scatter), 1)[0]
assert 0.7 < gap_power < 1.4       # independent levels of constant density would give 2
assert 0.7 < scatter_power < 1.3

# Rounded density at the common zero, with sample-to-sample standard errors
centre, centre_error = {}, {}
for L in sizes:
    per_sample = 1e3 * np.mean(np.abs(data[L]["eps"]) < 1.0, axis=1) / 2.0
    centre[L] = per_sample.mean()
    centre_error[L] = per_sample.std(ddof=1) / np.sqrt(samples[L])
assert centre[8] - centre[32] > 3 * np.hypot(centre_error[8], centre_error[32])
assert density(aligned[32], 0, 2) < 0.35 * density(aligned[32], 8, 10)

# Mean-field closure solved by Newton steps in log density; energy unit is U
x = np.geomspace(1e-14, W / (2 * U), 500)
weight = x * np.log(x[1] / x[0])
weight[[0, -1]] *= 0.5
kernel = 0.5 * np.pi * weight[None, :] / (x[:, None] + x[None, :])**2
log_g0 = np.log(U / W)
log_g = np.log(np.minimum(U / W, x))
for _ in range(100):
    g = np.exp(log_g)
    residual = log_g - log_g0 + kernel @ g
    if np.abs(residual).max() < 1e-9:
        break
    step = np.linalg.solve(np.eye(len(x)) + kernel * g[None, :], -residual)
    log_g += np.clip(step, -1, 1)
assert np.abs(residual).max() < 1e-9
k = np.argmin(np.abs(np.log(x / 1e-11)))
closure_slope = np.exp(log_g[k]) / x[k]
assert abs(closure_slope / (2 / np.pi) - 1) < 5e-3


def closure_density(energy):
    return 1e3 / U * np.exp(np.interp(np.log(energy / U), np.log(x), log_g))


# The closure drops correlations, so only agreement in size is required
for low in (4, 6):
    ratio = density(aligned[32], low, low + 2) / closure_density(low + 1)
    assert 0.4 < ratio < 2.5

# Several stable states for one and the same disorder
V16 = interaction(torus_distance(16))
phi16 = rng.uniform(-W / 2, W / 2, 256)
finals = np.array([total_energy(phi16, V16, relax(phi16, V16)[0])
                   for _ in range(12)])
distinct = len(np.unique(np.round(finals, 6)))
assert distinct > 1

# Electrode screening removes the long-range part of the interaction
electrode_nm = 4.0
screened = ensemble(32, 16, electrode=electrode_nm / spacing_nm)
screened_density = density(screened["eps"] - screened["mu"][:, None], 0, 2.4)
bare_density = density(aligned[32], 0, 2.4)
assert screened_density > 2 * bare_density

# Sizes of neglected effects; radius and optical permittivity are rough values
radius_nm, kappa_optical, read_field = 0.3, 6.0, 0.1
onsite = U * spacing_nm / radius_nm
tunnel = onsite * np.exp(-spacing_nm / radius_nm)
polarization = 0.5 * onsite * (kappa / kappa_optical - 1)
field_drop = read_field * 1e8 * spacing_nm * 1e-9 * 1e3
field_equal = U * 1e-3 / (spacing_nm * 1e-9) / 1e8
half_width = np.pi * U**2 / (2 * W)
kB = 1e3 * sc.k / sc.e
assert kB * 300 > half_width

print(f"permittivity {kappa:.0f}, spacing {spacing_nm:.1f} nm, W {W:.0f} meV")
print(f"U at one spacing: {U:.2f} meV; bare density 1/W: {1e3/W:.1f} /eV")
print(f"largest transfer-cost error: {largest_error:.1e} meV")
for q, L in enumerate(sizes):
    d = data[L]
    print(f"L={L}: samples {samples[L]}, mean moves {d['moves']:.1f}")
    print(f"  smallest transfer cost {d['cost']:.2e} meV")
    print(f"  gap bound {d['vmin']:.3f}, smallest {d['gap'].min():.3f} meV")
    print(f"  mean gap {mean_gap[q]:.3f}, mu scatter {scatter[q]:.3f} meV")
    print(f"  common-zero density, |e|<1 meV: {centre[L]:.3f}"
          f" +- {centre_error[L]:.3f} /eV")
    print(f"  same, |e|<half gap bound: {hard_window_density[L]:.3f} /eV")
print(f"gap falls as L^-{gap_power:.2f}, mu scatter as L^-{scatter_power:.2f}")
print(f"filled-empty pairs within {window:.0f} meV of mu, L=32:")
print(f"  distance bound {exclusion*spacing_nm:.2f} nm,"
      f" closest {data[32]['closest']*spacing_nm:.2f} nm")
print("density per site in 1/eV, energy from mu: L=8, 16, 32, closure")
for low in range(0, 12, 2):
    row = " ".join(f"{density(aligned[L], low, low+2):6.3f}" for L in sizes)
    print(f"  {low}-{low+2} meV: {row} {closure_density(low+1):6.3f}")
print("density per site in 1/eV, energy from common zero: L=8, 16, 32")
for low in range(0, 12, 2):
    row = " ".join(f"{density(data[L]['eps'], low, low+2):6.3f}" for L in sizes)
    print(f"  {low}-{low+2} meV: {row}")
print(f"closure slope times U^2: {closure_slope:.5f}; 2/pi: {2/np.pi:.5f}")
print(f"12 starts, one disorder, L=16: {distinct} distinct final energies")
print(f"  highest minus lowest total energy: {np.ptp(finals):.3f} meV")
print(f"electrode at {electrode_nm:.0f} nm, L=32, |e-mu|<2.4 meV:")
print(f"  screened {screened_density:.3f}, unscreened {bare_density:.3f} /eV")
print(f"gap half-width estimate {half_width:.2f} meV = {half_width/kB:.0f} K")
print(f"thermal energy: 300 K {kB*300:.2f} meV, 4 K {kB*4:.3f} meV")
print(f"read field {read_field:.1f} MV/cm: {field_drop:.1f} meV per spacing")
print(f"field with drop U per spacing: {field_equal:.3f} MV/cm")
print(f"rough state radius {radius_nm:.1f} nm, optical kappa {kappa_optical:.0f}")
print(f"double occupancy {onsite:.0f} meV, tunnelling {tunnel:.3f} meV")
print(f"lattice polarization energy {polarization:.0f} meV")
print("done: every assertion held")
```

Output:

```
permittivity 30, spacing 2.0 nm, W 100 meV
U at one spacing: 24.00 meV; bare density 1/W: 10.0 /eV
largest transfer-cost error: 2.6e-13 meV
L=8: samples 960, mean moves 30.8
  smallest transfer cost 3.08e-04 meV
  gap bound 4.243, smallest 4.320 meV
  mean gap 11.383, mu scatter 6.061 meV
  common-zero density, |e|<1 meV: 2.832 +- 0.158 /eV
  same, |e|<half gap bound: 2.908 /eV
L=16: samples 240, mean moves 129.0
  smallest transfer cost 5.22e-04 meV
  gap bound 2.121, smallest 2.544 meV
  mean gap 5.804, mu scatter 3.268 meV
  common-zero density, |e|<1 meV: 1.595 +- 0.144 /eV
  same, |e|<half gap bound: 1.588 /eV
L=32: samples 60, mean moves 525.0
  smallest transfer cost 7.47e-04 meV
  gap bound 1.061, smallest 1.422 meV
  mean gap 2.809, mu scatter 1.775 meV
  common-zero density, |e|<1 meV: 0.993 +- 0.118 /eV
  same, |e|<half gap bound: 1.090 /eV
gap falls as L^-1.01, mu scatter as L^-0.89
filled-empty pairs within 3 meV of mu, L=32:
  distance bound 8.00 nm, closest 8.94 nm
density per site in 1/eV, energy from mu: L=8, 16, 32, closure
  0-2 meV:  0.000  0.305  0.834  1.398
  2-4 meV:  1.367  2.722  2.279  3.496
  4-6 meV:  4.610  3.841  3.642  4.817
  6-8 meV:  5.924  4.675  5.001  5.723
  8-10 meV:  6.787  5.880  5.904  6.385
  10-12 meV:  7.161  6.917  7.133  6.889
density per site in 1/eV, energy from common zero: L=8, 16, 32
  0-2 meV:  2.909  1.790  1.119
  2-4 meV:  2.950  2.409  2.303
  4-6 meV:  3.992  3.324  3.406
  6-8 meV:  4.561  4.769  4.895
  8-10 meV:  5.501  5.404  6.124
  10-12 meV:  6.059  6.783  6.970
closure slope times U^2: 0.63652; 2/pi: 0.63662
12 starts, one disorder, L=16: 4 distinct final energies
  highest minus lowest total energy: 3.413 meV
electrode at 4 nm, L=32, |e-mu|<2.4 meV:
  screened 3.179, unscreened 0.963 /eV
gap half-width estimate 9.05 meV = 105 K
thermal energy: 300 K 25.85 meV, 4 K 0.345 meV
read field 0.1 MV/cm: 20.0 meV per spacing
field with drop U per spacing: 0.120 MV/cm
rough state radius 0.3 nm, optical kappa 6
double occupancy 160 meV, tunnelling 0.204 meV
lattice polarization energy 320 meV
done: every assertion held
```
